# Merging of the two adsorption wells in a narrow slit pore: test program

```python
# Result under test: a Lennard-Jones molecule between two single-plane 10-4
# walls has one central minimum for H <= Hc and two minima for H > Hc, with
# Hc = 2*(11/5)**(1/6) sigma.
# H: separation of the planes of atom centres; d = H/2; x: offset from midplane.
# sigma, epsilon: molecule-wall-atom parameters; n: wall atoms per area.
# Reduced units: lengths in sigma, energies in E0 = 2 pi n epsilon sigma^2.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma


def wall(z):
    return 0.4 * z**-10.0 - z**-4.0


def wall_curvature(z):
    return 44.0 * z**-12.0 - 20.0 * z**-6.0


def slit(x, H):
    return wall(H / 2 + x) + wall(H / 2 - x)


def well_offset(H):
    """Position of the minimum on the side x >= 0, by direct minimization."""
    found = minimize_scalar(lambda x: slit(x, H), bounds=(0.0, H / 2 - 0.8),
                            method="bounded", options={"xatol": 1e-10})
    return found.x


def barrier(H):
    return max(slit(0.0, H) - slit(well_offset(H), H), 0.0)


def count_minima(H, step=0.002):
    half = int((H / 2 - 0.6) / step)
    v = slit(np.arange(-half, half + 1) * step, H)
    return int(np.sum((v[1:-1] < v[:-2]) & (v[1:-1] < v[2:])))


Hc = 2 * (11 / 5)**(1 / 6)
dc = Hc / 2

# --- the smeared plane: direct integration of the pair potential
for z in (0.9, 1.0, 1.3, 2.0):
    direct = quad(lambda s: 4 * s * ((s*s + z*z)**-6 - (s*s + z*z)**-3),
                  0, np.inf, epsabs=1e-12, epsrel=1e-10)[0]
    assert abs(direct - wall(z)) < 1e-7
single = minimize_scalar(wall, bounds=(0.8, 2.0), method="bounded",
                         options={"xatol": 1e-10})
assert abs(single.x - 1) < 1e-6 and abs(single.fun + 0.6) < 1e-10
for z in (1.0, dc, 1.5):
    h = 1e-3
    difference = (wall(z + h) - 2 * wall(z) + wall(z - h)) / h**2
    assert abs(difference - wall_curvature(z)) < 2e-3

# --- merging point from the number of minima alone
low, high = 2.0, 3.0
assert count_minima(low) == 1 and count_minima(high) == 2
while high - low > 1e-7:
    middle = (low + high) / 2
    if count_minima(middle) == 1:
        low = middle
    else:
        high = middle
Hc_counted = (low + high) / 2
assert abs(Hc_counted - Hc) < 1e-4   # finite grid step shifts it by about 1e-5
for H in np.linspace(1.7, 6.0, 87):
    assert count_minima(H) == (1 if H < Hc else 2)

# --- stationarity ratio R(u), its growth, and its series coefficients


def ratio(u):
    return (((1 - u)**-11.0 - (1 + u)**-11.0)
            / ((1 - u)**-5.0 - (1 + u)**-5.0))


assert np.all(np.diff(ratio(np.linspace(0.01, 0.98, 500))) > 0)
for H in (2.3, 2.5, 3.0, 4.0, 6.0):
    assert abs(ratio(well_offset(H) / (H / 2)) / (H / 2)**6 - 1) < 1e-5
t = sp.symbols("t")
series_ratios = []
for k in range(1, 12, 2):
    a, b = [sp.diff((1 - t)**-m - (1 + t)**-m, t, k).subs(t, 0)
            for m in (11, 5)]
    product = sp.Rational(24, sp.factorial(10))
    for j in range(5, 11):
        product *= k + j
    assert a > 0 and b > 0 and sp.simplify(a / b - product) == 0
    series_ratios.append(a / b)
assert all(p < q for p, q in zip(series_ratios, series_ratios[1:]))

# --- laws near merging and depth ratio
eta = 1e-3
H_near = Hc * (1 + eta)
offset_num = well_offset(H_near) / (H_near / 2)
offset_law = np.sqrt(6 * eta / 19)
barrier_num = barrier(H_near)
barrier_law = 360 / 19 * eta**2 / dc**4
assert abs(offset_num / offset_law - 1) < 2e-3
assert abs(barrier_num / barrier_law - 1) < 2e-2
depth_ratio = slit(well_offset(Hc), Hc) / single.fun
assert abs(depth_ratio - 30 / 11 * 2.2**(-2 / 3)) < 1e-6
scan = np.linspace(1.8, 4.0, 221)
deepest_H = scan[np.argmin([slit(well_offset(H), H) for H in scan])]
assert abs(deepest_H - 2.0) < 0.011

# --- worked example: rough values, nitrogen and oxygen-lined low-k pore walls
sigma = 0.32          # nm
epsilon = 13.0        # meV
density = 13.0        # wall atoms per nm^2
temperature = 77.0    # K
wall_diameter = 0.28  # nm, wall atom
mass = 28.0 * const.atomic_mass
meV = 1e-3 * const.e
kT = const.k * temperature / meV
E0 = 2 * np.pi * density * epsilon * sigma**2

# deeper wall layers
layer_gap = 0.30      # nm
layers = np.arange(40) * layer_gap / sigma
H_layers = 2 * brentq(lambda d: np.sum(wall_curvature(d + layers)), 1.0, 1.4)
deep_wall = minimize_scalar(lambda z: np.sum(wall(z + layers)),
                            bounds=(0.8, 1.3), method="bounded")

# discrete wall atoms on a square lattice, both planes in registry
cell = 1 / np.sqrt(density * sigma**2)
index = np.arange(-40, 41)
grid_x, grid_y = np.meshgrid(index * cell, index * cell)


def lattice_curvature(z, fx, fy):
    r2 = (grid_x - fx * cell)**2 + (grid_y - fy * cell)**2 + z * z
    pair = (168 * z*z * r2**-8.0 - 12 * r2**-7.0
            - 48 * z*z * r2**-5.0 + 6 * r2**-4.0)
    return 4 * np.sum(pair) / (2 * np.pi * density * sigma**2)


mean_curvature = np.mean([lattice_curvature(1.0, i / 6, j / 6)
                          for i in range(6) for j in range(6)])
assert abs(mean_curvature / wall_curvature(1.0) - 1) < 1e-3
H_atop = 2 * brentq(lambda d: lattice_curvature(d, 0, 0), 0.9, 1.5)
H_hollow = 2 * brentq(lambda d: lattice_curvature(d, 0.5, 0.5), 0.9, 1.5)

# cylindrical single-shell pore: curvature on the axis vanishes
D_cyl = 2 * (4.4 * gamma(6.5) * gamma(4) / (gamma(7) * gamma(3.5)))**(1 / 6)
angle = np.arange(48) * 2 * np.pi / 48
axial = np.arange(-400, 401) * 0.05


def shell_energy(R, s):
    r2 = (R*R + s*s - 2 * R * s * np.cos(angle))[:, None] + axial[None, :]**2
    return np.sum(r2**-6.0 - r2**-3.0)


D_direct = 2 * brentq(lambda R: shell_energy(R, 0.02) - shell_energy(R, 0.0),
                      1.05, 1.5)
assert abs(D_direct - D_cyl) < 3e-3   # finite offset 0.02 adds a quartic term

# upright molecule: two half-strength sites at +-b, same sigma
bond = 0.11           # nm
b = bond / 2 / sigma
H_upright = 2 * brentq(lambda d: wall_curvature(d + b) + wall_curvature(d - b),
                       dc, 1.6)
upright_cost = E0 * (slit(b, Hc) - slit(0.0, Hc))

# six neighbours held in the midplane of a filled layer
sigma_nn, epsilon_nn, area_nn = 0.36, 8.0, 0.16   # nm, meV, nm^2
r_nn = np.sqrt(2 * area_nn / np.sqrt(3))
slope_nn = 4 * epsilon_nn / r_nn * (6 * (sigma_nn / r_nn)**6
                                    - 12 * (sigma_nn / r_nn)**12)
extra = 6 * slope_nn / r_nn * sigma**2 / E0
H_filled = 2 * brentq(lambda d: 2 * wall_curvature(d) + extra, 1.0, 1.4)

# thermal blurring
H_thermal = brentq(lambda H: E0 * barrier(H) - kT, 2.3, 3.5)

# quantum motion across the slit
kinetic = const.hbar**2 / (2 * mass * (sigma * 1e-9)**2) / meV


def levels(x, potential):
    hop = kinetic / (x[1] - x[0])**2
    return eigh_tridiagonal(potential + 2 * hop, -hop * np.ones(len(x) - 1))


x_test = np.linspace(-0.5, 0.5, 401)
stiffness = 5000.0    # meV per sigma^2, harmonic check of the solver
e_test = levels(x_test, stiffness * x_test**2)[0]
assert abs(e_test[0] / np.sqrt(kinetic * stiffness) - 1) < 2e-3


def central_dip(H, points=301):
    """Positive when the quantum thermal density has a dip at the centre."""
    x = np.linspace(-(H / 2 - 0.6), H / 2 - 0.6, points)
    energy, psi = levels(x, E0 * slit(x, H))
    rho = psi**2 @ np.exp(-(energy - energy[0]) / kT)
    c = points // 2
    return (rho[c + 1] - rho[c]) / np.max(rho)


H_quantum = brentq(central_dip, 2.28, 2.8, xtol=1e-6)
H_quantum_fine = brentq(lambda H: central_dip(H, 501), 2.28, 2.8, xtol=1e-6)
assert abs(H_quantum - H_quantum_fine) < 2e-3
x_c = np.linspace(-(dc - 0.6), dc - 0.6, 501)
e_c = levels(x_c, E0 * slit(x_c, Hc))[0]


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Merging separation, formula", Hc, "sigma", 5)
show("Merging separation, counted minima", Hc_counted, "sigma", 5)
show("Half separation at merging", dc, "sigma", 5)
show("Central depth at merging / single-wall depth", depth_ratio, "(ratio)")
show("Separation of deepest well, scan", deepest_H, "sigma", 2)
show("Near merging, eta", eta, "(ratio)")
show("  x*/d minimized", offset_num, "(ratio)", 6)
show("  x*/d law", offset_law, "(ratio)", 6)
print(f"  barrier minimized: {barrier_num:.4e} E0")
print(f"  barrier law: {barrier_law:.4e} E0")
print("Series ratios k=1,3,5:", ", ".join(str(q) for q in series_ratios[:3]))
show("Input sigma", sigma, "nm", 2)
show("Input epsilon", epsilon, "meV", 1)
show("Input wall density", density, "nm^-2", 1)
show("Input temperature", temperature, "K", 1)
show("Input wall-atom diameter", wall_diameter, "nm", 2)
show("Thermal energy kT", kT, "meV", 2)
show("Energy scale E0", E0, "meV", 1)
show("Single-wall well depth", -E0 * single.fun, "meV", 1)
show("Merging separation", Hc * sigma, "nm")
show("Clear width at merging", Hc * sigma - wall_diameter, "nm", 3)
show("Central depth at merging", -E0 * slit(0.0, Hc), "meV", 1)
show("Central depth at merging", -E0 * slit(0.0, Hc) * meV / const.k, "K", 0)
print("H/sigma | H (nm) | offset x* (nm) | well energy (meV) | barrier (meV)")
for H in (2.0, 2.2, Hc, 2.4, 2.6, 3.0):
    xs = well_offset(H)
    print(f"{H:.4f} | {H*sigma:.4f} | {xs*sigma:.4f} | "
          f"{E0*slit(xs, H):.1f} | {E0*barrier(H):.2f}")
print("Neglected effects, each taken alone:")
show("Layer spacing", layer_gap, "nm", 2)
show("Merging with deeper layers", H_layers * sigma, "nm")
show("Single-wall depth with deeper layers", -E0 * deep_wall.fun, "meV", 1)
show("Square-lattice spacing", cell * sigma, "nm", 3)
show("Merging on line through wall atoms", H_atop * sigma, "nm")
show("Merging on line through hollows", H_hollow * sigma, "nm")
show("Cylinder merging diameter", D_cyl, "sigma")
show("Cylinder merging diameter", D_cyl * sigma, "nm")
show("Bond length used", bond, "nm", 2)
show("Merging for upright molecule", H_upright * sigma, "nm")
show("Energy cost of upright at merging", upright_cost, "meV", 2)
print(f"Neighbour inputs: {sigma_nn} nm, {epsilon_nn} meV, {area_nn} nm^2")
show("Neighbour distance in filled layer", r_nn, "nm", 3)
show("Merging with six midplane neighbours", H_filled * sigma, "nm")
show("Separation where barrier equals kT", H_thermal * sigma, "nm")
show("Molecular mass used", mass / const.atomic_mass, "u", 1)
show("Zero-point energy at merging", e_c[0] - E0 * slit(0.0, Hc), "meV", 2)
show("First level spacing at merging", e_c[1] - e_c[0], "meV", 2)
show("Quantum thermal density splits at", H_quantum_fine * sigma, "nm", 3)
print("verified")
```

It prints:

```
Merging separation, formula: 2.28087 sigma
Merging separation, counted minima: 2.28088 sigma
Half separation at merging: 1.14043 sigma
Central depth at merging / single-wall depth: 1.6123 (ratio)
Separation of deepest well, scan: 2.00 sigma
Near merging, eta: 0.0010 (ratio)
  x*/d minimized: 0.017776 (ratio)
  x*/d law: 0.017770 (ratio)
  barrier minimized: 1.1139e-05 E0
  barrier law: 1.1201e-05 E0
Series ratios k=1,3,5: 11/5, 286/35, 143/6
Input sigma: 0.32 nm
Input epsilon: 13.0 meV
Input wall density: 13.0 nm^-2
Input temperature: 77.0 K
Input wall-atom diameter: 0.28 nm
Thermal energy kT: 6.64 meV
Energy scale E0: 108.7 meV
Single-wall well depth: 65.2 meV
Merging separation: 0.7299 nm
Clear width at merging: 0.450 nm
Central depth at merging: 105.2 meV
Central depth at merging: 1221 K
H/sigma | H (nm) | offset x* (nm) | well energy (meV) | barrier (meV)
2.0000 | 0.6400 | 0.0000 | -130.5 | 0.00
2.2000 | 0.7040 | 0.0000 | -115.0 | 0.00
2.2809 | 0.7299 | 0.0000 | -105.2 | 0.00
2.4000 | 0.7680 | 0.0500 | -93.3 | 2.52
2.6000 | 0.8320 | 0.0901 | -81.8 | 11.94
3.0000 | 0.9600 | 0.1583 | -72.0 | 30.58
Neglected effects, each taken alone:
Layer spacing: 0.30 nm
Merging with deeper layers: 0.7263 nm
Single-wall depth with deeper layers: 75.5 meV
Square-lattice spacing: 0.277 nm
Merging on line through wall atoms: 0.7572 nm
Merging on line through hollows: 0.6893 nm
Cylinder merging diameter: 2.4248 sigma
Cylinder merging diameter: 0.7759 nm
Bond length used: 0.11 nm
Merging for upright molecule: 0.8227 nm
Energy cost of upright at merging: 7.70 meV
Neighbour inputs: 0.36 nm, 8.0 meV, 0.16 nm^2
Neighbour distance in filled layer: 0.430 nm
Merging with six midplane neighbours: 0.7343 nm
Separation where barrier equals kT: 0.7984 nm
Molecular mass used: 28.0 u
Zero-point energy at merging: 0.80 meV
First level spacing at merging: 2.08 meV
Quantum thermal density splits at: 0.732 nm
verified
```
